# The Racah algebra of three angular momenta and its tridiagonal action: test program

```python
# Result under test (hbar = 1): for three commuting angular momenta J1, J2, J3,
#   A = (J1+J2)^2, B = (J2+J3)^2, C = [A,B] obey
#   [A,C] = 2{A,B} + 2A^2 - 2sA + 2*delta,  delta = (c1-c2)(c4-c3)
#   [C,B] = 2{A,B} + 2B^2 - 2sB + 2*kappa,  kappa = (c3-c2)(c4-c1)
# c1, c2, c3 are the squares of J1, J2, J3; c4 is the square of the total J;
# s = c1+c2+c3+c4. In the eigenbasis of A, labelled x with A = x(x+1),
# B is tridiagonal: diagonal b_x, squared element g_x between x-1 and x.
# z labels the eigenvalues z(z+1) of B.
import numpy as np
import sympy as sp
from sympy.physics.wigner import wigner_6j


def spin_matrices(j):
    m = np.arange(j, -j - 0.5, -1.0)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    lowering = raising.T
    return [(raising + lowering) / 2 + 0j,
            (raising - lowering) / 2j,
            np.diag(m) + 0j]


def square(vector):
    return sum(component @ component for component in vector)


def add(*vectors):
    return [sum(parts) for parts in zip(*vectors)]


def comm(p, q):
    return p @ q - q @ p


def anti(p, q):
    return p @ q + q @ p


def product_space(j1, j2, j3):
    e1, e2, e3 = [np.eye(int(round(2 * j + 1))) for j in (j1, j2, j3)]
    v1 = [np.kron(np.kron(k, e2), e3) for k in spin_matrices(j1)]
    v2 = [np.kron(np.kron(e1, k), e3) for k in spin_matrices(j2)]
    v3 = [np.kron(np.kron(e1, e2), k) for k in spin_matrices(j3)]
    return v1, v2, v3


def casimirs(j1, j2, j3, j):
    return [k * (k + 1) for k in (j1, j2, j3, j)]


def constants(c1, c2, c3, c4):
    return c1 + c2 + c3 + c4, (c1 - c2) * (c4 - c3), (c3 - c2) * (c4 - c1)


def allowed(p, q, r, t):
    low = max(abs(p - q), abs(r - t))
    high = min(p + q, r + t)
    return low + np.arange(int(round(high - low)) + 1)


def b_formula(x, spins):
    c = casimirs(*spins)
    s, delta, _ = constants(*c)
    if x == 0:
        return c[1] + c[2]
    a = x * (x + 1)
    return (s - a - delta / a) / 2


def g_formula(x, spins):
    j1, j2, j3, j = spins
    top = ((x**2 - (j1 - j2)**2) * ((j1 + j2 + 1)**2 - x**2)
           * (x**2 - (j3 - j)**2) * ((j3 + j + 1)**2 - x**2))
    return top / (4 * x**2 * (4 * x**2 - 1))


def r_formula(x, spins):
    s, _, kappa = constants(*casimirs(*spins))
    b = b_formula(x, spins)
    return b**2 + (2 * x * (x + 1) - s) * b + kappa


def closure_residuals(v1, v2, v3):
    """Operator residuals in the full product space; c4 is an operator here."""
    one = np.eye(len(v1[0]))
    c1, c2, c3 = [square(v)[0, 0].real for v in (v1, v2, v3)]
    c4 = square(add(v1, v2, v3))
    pair = add(v1, v2)
    A, B = square(pair), square(add(v2, v3))
    C = comm(A, B)
    s = (c1 + c2 + c3) * one + c4
    first = comm(A, C) - (2 * anti(A, B) + 2 * A @ A - 2 * s @ A
                          + 2 * (c1 - c2) * (c4 - c3 * one))
    second = comm(C, B) - (2 * anti(A, B) + 2 * B @ B - 2 * s @ B
                           + 2 * (c3 - c2) * (c4 - c1 * one))
    triple = sum(v1[i] @ (v2[k] @ v3[l] - v2[l] @ v3[k])
                 for i, k, l in ((0, 1, 2), (1, 2, 0), (2, 0, 1)))
    triple_res = C + 4j * triple
    dot = sum(p @ q for p, q in zip(pair, v2))
    vector_res = [comm(A, comm(A, v2[k])) - 2 * anti(A, v2[k])
                  + 4 * pair[k] @ dot for k in range(3)]
    cross_z = pair[0] @ v2[1] - pair[1] @ v2[0]
    single_res = comm(A, v2[2]) + 2j * cross_z + 2 * v2[2]
    return [np.abs(r).max() for r in
            (first, second, triple_res, np.array(vector_res), single_res)]


def direct_elements(v1, v2, v3, j):
    """Matrices of B and C in the A eigenbasis at fixed total j and m = j."""
    total = add(v1, v2, v3)
    one = np.eye(len(v1[0]))
    P = square(total) - j * (j + 1) * one
    Q = total[2] - j * one
    w, vec = np.linalg.eigh(P @ P + Q @ Q)
    V = vec[:, w < 1e-6]
    A, B = square(add(v1, v2)), square(add(v2, v3))
    a_values, S = np.linalg.eigh(V.conj().T @ A @ V)
    V = V @ S
    return a_values, V.conj().T @ B @ V, V.conj().T @ comm(A, B) @ V


def jacobi_matrix(spins):
    xs = allowed(*spins)
    off = np.sqrt([g_formula(x, spins) for x in xs[1:]])
    diag = [b_formula(x, spins) for x in xs]
    return np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)


def recoupling(spins):
    """Recoupling matrix from independently evaluated 6j symbols."""
    j1, j2, j3, j = spins
    half = lambda k: sp.Rational(int(round(2 * k)), 2)
    xs, zs = allowed(*spins), allowed(j2, j3, j1, j)
    sign = (-1)**int(round(sum(spins)))
    U = np.array([[sign * np.sqrt((2 * x + 1) * (2 * z + 1))
                   * float(wigner_6j(half(j1), half(j2), half(x),
                                     half(j3), half(j), half(z)))
                   for z in zs] for x in xs])
    return zs, U


# Symbolic tests: selection rule, quartic factorization, recurrence solution
x, xp, c1, c2, c3, c4 = sp.symbols("x xp c1 c2 c3 c4")
a, ap = x * (x + 1), xp * (xp + 1)
assert sp.expand((a - ap)**2 - 2 * (a + ap)
                 - ((x - xp)**2 - 1) * ((x + xp + 1)**2 - 1)) == 0
p, q, y = sp.symbols("p q y")
cp, cq = p * (p + 1), q * (q + 1)
assert sp.expand(y**2 - (2 * cp + 2 * cq + 1) * y + (cp - cq)**2
                 - (y - (p - q)**2) * (y - (p + q + 1)**2)) == 0
s_sym, d_sym, k_sym = constants(c1, c2, c3, c4)
b_sym = (s_sym - a - d_sym / a) / 2
R_sym = b_sym**2 + (2 * a - s_sym) * b_sym + k_sym


def G_sym(u):
    y2 = u**2
    return ((y2**2 - (2 * c1 + 2 * c2 + 1) * y2 + (c1 - c2)**2)
            * (y2**2 - (2 * c3 + 2 * c4 + 1) * y2 + (c3 - c4)**2) / (4 * y2))


difference = sp.together(G_sym(x) - G_sym(x + 1) - (2 * x + 1) * R_sym)
assert sp.expand(sp.numer(difference)) == 0

# Matrix tests; two of the cases contain the special value x = 0
example = (1.0, 1.5, 2.0, 2.5)
cases = [example, (1.0, 1.0, 1.0, 1.0), (1.5, 1.5, 1.0, 1.0),
         (2.0, 1.5, 2.0, 1.5), (0.5, 1.0, 1.5, 1.0)]
worst_closure = np.zeros(5)
worst_elements = 0.0
worst_6j = 0.0
for spins in cases:
    vectors = product_space(*spins[:3])
    worst_closure = np.maximum(worst_closure, closure_residuals(*vectors))
    xs = allowed(*spins)
    a_values, B_direct, C_direct = direct_elements(*vectors, spins[3])
    assert len(a_values) == len(xs)
    assert np.allclose(a_values, xs * (xs + 1), atol=1e-9)
    T = jacobi_matrix(spins)
    assert np.all(np.diag(T, 1) > 0)
    error_B = np.abs(np.abs(B_direct) - np.abs(T)).max()
    error_diag = np.abs(np.diag(B_direct) - np.diag(T)).max()
    C_size = np.abs(np.diag(C_direct, -1))
    error_C = np.abs(C_size - 2 * xs[1:] * np.diag(T, -1)).max()
    worst_elements = max(worst_elements, error_B, error_diag, error_C)
    zs, U = recoupling(spins)
    assert np.allclose(U.T @ U, np.eye(len(zs)), atol=1e-10)
    assert np.allclose(np.linalg.eigvalsh(T), zs * (zs + 1), atol=1e-9)
    worst_6j = max(worst_6j, np.abs(T @ U - U * (zs * (zs + 1))).max())
    # forward recurrence from the lower edge must end by itself at the top
    g = 0.0
    for value in xs:
        g = ((2 * value - 1) * g - r_formula(value, spins)) / (2 * value + 3)
        if value < xs[-1]:
            assert abs(g - g_formula(value + 1, spins)) < 1e-9
    assert abs(g) < 1e-9
assert worst_closure.max() < 1e-8
assert worst_elements < 1e-8
assert worst_6j < 1e-8

# Worked example
c = casimirs(*example)
s, delta, kappa = constants(*c)
xs = allowed(*example)
T = jacobi_matrix(example)
zs, U = recoupling(example)
_, B_direct, C_direct = direct_elements(*product_space(*example[:3]), example[3])
print("All values with hbar = 1 (squares in hbar^2)")
print("j1, j2, j3, j =", *example)
print("Casimirs c1, c2, c3, c4 =", *c)
print(f"s = {s:.4f} hbar^2")
print(f"delta = {delta:.4f} hbar^4, kappa = {kappa:.4f} hbar^4")
print(f"[A,C] coefficients: A {-2*s:.4f}, constant {2*delta:.4f}")
print(f"[C,B] coefficients: B {-2*s:.4f}, constant {2*kappa:.4f}")
for i, value in enumerate(xs):
    print(f"x = {value:.1f}: a = {value*(value+1):.4f}, "
          f"b_x = {T[i, i]:.6f}, direct {B_direct[i, i].real:.6f} hbar^2")
    print(f"  R_x = {r_formula(value, example):.6f} hbar^4")
for i, value in enumerate(xs[1:], 1):
    print(f"x = {value:.1f}: g_x = {g_formula(value, example):.6f} hbar^4")
    print(f"  sqrt(g_x) = {T[i, i-1]:.6f}, "
          f"direct |B| = {abs(B_direct[i, i-1]):.6f} hbar^2")
    print(f"  direct |C| = {abs(C_direct[i, i-1]):.6f} hbar^4")
print("Eigenvalues of tridiagonal B (hbar^2):",
      *[f"{v:.6f}" for v in np.linalg.eigvalsh(T)])
print("Trace of tridiagonal B (hbar^2):", f"{np.trace(T):.6f}")
for k, value in enumerate(zs):
    print(f"z = {value:.1f}, z(z+1) = {value*(value+1):.4f}; "
          "recoupling coefficients by x:", *[f"{v:.6f}" for v in U[:, k]])
print("Number of spin sets tested:", len(cases))
print(f"Largest closure/vector residual: {worst_closure.max():.1e}")
print(f"Largest matrix-element error: {worst_elements:.1e}")
print(f"Largest 6j recurrence residual: {worst_6j:.1e}")
print("success")
```

Running it gives:

```
All values with hbar = 1 (squares in hbar^2)
j1, j2, j3, j = 1.0 1.5 2.0 2.5
Casimirs c1, c2, c3, c4 = 2.0 3.75 6.0 8.75
s = 20.5000 hbar^2
delta = -4.8125 hbar^4, kappa = 15.1875 hbar^4
[A,C] coefficients: A -41.0000, constant -9.6250
[C,B] coefficients: B -41.0000, constant 30.3750
x = 0.5: a = 0.7500, b_x = 13.083333, direct 13.083333 hbar^2
  R_x = -62.222222 hbar^4
x = 1.5: a = 3.7500, b_x = 9.016667, direct 9.016667 hbar^2
  R_x = -20.728889 hbar^4
x = 2.5: a = 8.7500, b_x = 6.150000, direct 6.150000 hbar^2
  R_x = 34.560000 hbar^4
x = 1.5: g_x = 15.555556 hbar^4
  sqrt(g_x) = 3.944053, direct |B| = 3.944053 hbar^2
  direct |C| = 11.832160 hbar^4
x = 2.5: g_x = 8.640000 hbar^4
  sqrt(g_x) = 2.939388, direct |B| = 2.939388 hbar^2
  direct |C| = 14.696938 hbar^4
Eigenvalues of tridiagonal B (hbar^2): 3.750000 8.750000 15.750000
Trace of tridiagonal B (hbar^2): 28.250000
z = 1.5, z(z+1) = 3.7500; recoupling coefficients by x: 0.258199 -0.611010 0.748331
z = 2.5, z(z+1) = 8.7500; recoupling coefficients by x: -0.516398 0.567367 0.641427
z = 3.5, z(z+1) = 15.7500; recoupling coefficients by x: 0.816497 0.552052 0.169031
Number of spin sets tested: 5
Largest closure/vector residual: 2.5e-13
Largest matrix-element error: 1.1e-14
Largest 6j recurrence residual: 1.8e-15
success
```
